# When Isotropic Growth First Forms a Corner in a Sinusoidal Valley: test program

```python
"""Isotropic growth of a grooved surface h(u) = -A cos(k u), k = 2 pi/lambda.
Result under test: the surface first becomes singular, at the valley, when the
thickness along the normal is d_c = lambda^2/(4 pi^2 A).  The valley curvature
diverges at d_c; a corner with a finite slope jump exists only beyond d_c.
Reference side: the grown solid is the union of balls of radius d, so its
height is H(x,d) = max_u [h(u) + sqrt(d^2-(x-u)^2)], maximized numerically.
Symbols: A amplitude (half of peak-to-valley), a = A k largest slope,
phi = k u phase of a foot point.  Lengths are in nm."""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

wavelength = 60.0
amplitude = 5.0
k = 2 * np.pi / wavelength


def onset_formula(A):
    return wavelength**2 / (4 * np.pi**2 * A)


def grown_height(x, d, A):
    """Height of the union of balls at x, by direct maximization."""
    def ball_top(s):
        return -A * np.cos(k * (x + s)) + np.sqrt(np.maximum(d*d - s*s, 0))
    s = np.linspace(-d, d, 20001)
    values = ball_top(s)
    i = int(np.argmax(values))
    low, high = s[max(i - 1, 0)], s[min(i + 1, len(s) - 1)]
    best = minimize_scalar(lambda t: -ball_top(t), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-12})
    return max(-best.fun, values[i])


def onset_from_balls(components):
    """Smallest d at which another ball overtops the one at the valley.
    components: list of (amplitude, wavenumber), all with a valley at 0."""
    def overtopped(d):
        u = np.geomspace(1e-3 * d, d, 4000)
        rise = sum(2 * A * np.sin(q * u / 2)**2 for A, q in components)
        drop = u**2 / (d + np.sqrt(np.maximum(d*d - u*u, 0)))
        return np.any(rise > drop)
    low, high = 1e-2, 1e4
    for _ in range(60):
        middle = np.sqrt(low * high)
        if overtopped(middle):
            high = middle
        else:
            low = middle
    return high


def corner_phase(d, A):
    """Foot phase of the two normals that meet on the valley axis."""
    a = A * k
    return brentq(lambda p: p * np.sqrt(1 + 1 / (a * np.sin(p))**2) - k * d,
                  1e-9, np.pi - 1e-12)


def corner_slope(d, A):
    return A * k * np.sin(corner_phase(d, A))


def corner_height(d, A):
    p = corner_phase(d, A)
    return -A * np.cos(p) + d / np.sqrt(1 + (A * k * np.sin(p))**2)


def slope_from_balls(d, A, step=1e-4):
    """One-sided slope of the grown surface just right of the valley axis."""
    h0, h1, h2 = [grown_height(j * step, d, A) for j in range(3)]
    return (-3 * h0 + 4 * h1 - h2) / (2 * step)


# Onset thickness and whole profile just before it, shallow to steep grooves
onset_errors = []
profile_error = 0.0
for A in (1.0, amplitude, 30.0):
    dc = onset_formula(A)
    onset_errors.append(abs(onset_from_balls([(A, k)]) / dc - 1))
    d = 0.99 * dc
    for u in np.linspace(-0.5, 0.5, 41) * wavelength:
        slope = A * k * np.sin(k * u)
        norm = np.sqrt(1 + slope**2)
        x, y = u - d * slope / norm, -A * np.cos(k * u) + d / norm
        profile_error = max(profile_error, abs(grown_height(x, d, A) - y))
assert max(onset_errors) < 1e-4
assert profile_error < 1e-8

d_c = onset_formula(amplitude)
a = amplitude * k

# Valley radius shrinks as d_c - d
d, step = 0.8 * d_c, 1e-2
second = (grown_height(step, d, amplitude) + grown_height(-step, d, amplitude)
          - 2 * grown_height(0, d, amplitude)) / step**2
radius_numeric = 1 / second
assert abs(radius_numeric / (d_c - d) - 1) < 2e-3

# At onset the profile rises as the 4/3 power of distance
rises = []
for x in (1e-4, 8e-4):
    rise = grown_height(x, d_c, amplitude) - grown_height(0, d_c, amplitude)
    law = (0.75 * amplitude * (6 / (1 + 3 * a**2))**(1 / 3)
           * (k * x)**(4 / 3))
    assert abs(rise / law - 1) < 1e-2
    rises.append(rise)
exponent = np.log(rises[1] / rises[0]) / np.log(8)
assert abs(exponent - 4 / 3) < 5e-3

# Corner slope and height beyond onset
for A in (amplitude, 30.0):
    for excess in (0.01, 0.1, 0.5, 1.0):
        d = (1 + excess) * onset_formula(A)
        assert abs(slope_from_balls(d, A, 1e-5) / corner_slope(d, A) - 1) < 2e-3
        assert abs(grown_height(0, d, A) - corner_height(d, A)) < 1e-8
    tiny = 1e-5
    law = A * k * np.sqrt(6 * tiny / (1 + 3 * (A * k)**2))
    assert abs(corner_slope((1 + tiny) * onset_formula(A), A) / law - 1) < 1e-3


def depth(d):
    return (grown_height(wavelength / 2, d, amplitude)
            - grown_height(0, d, amplitude))


# Depth is unchanged up to onset, then falls to its thick-film law
for fraction in (0.3, 0.7, 1.0):
    assert abs(depth(fraction * d_c) - 2 * amplitude) < 1e-8
assert depth(1.2 * d_c) < 2 * amplitude - 1e-3
late = 20 * d_c
late_law = wavelength**2 / (8 * (late + d_c))
assert abs(depth(late) / late_law - 1) < 5e-3

# Six thin steps give the same surface as one thick step, beyond onset too
grid_step = 0.02
grid = np.arange(round(wavelength / grid_step)) * grid_step
start = -amplitude * np.cos(k * grid)


def grow_grid(surface, d):
    reach = int(d / grid_step)
    result = np.full_like(surface, -np.inf)
    for j in range(-reach, reach + 1):
        lift = np.sqrt(max(d*d - (j * grid_step)**2, 0))
        result = np.maximum(result, np.roll(surface, j) + lift)
    return result


thick = grow_grid(start, 1.5 * d_c)
thin = start.copy()
for _ in range(6):
    thin = grow_grid(thin, 1.5 * d_c / 6)
step_error = np.max(np.abs(thick - thin))
assert step_error < 5e-4  # grid sampling error is of order grid_step^2

# Neglected effect: a weak ripple of short wavelength, valley in phase
ripple_wavelength, ripple_amplitude = 10.0, 0.1
k_ripple = 2 * np.pi / ripple_wavelength
d_ripple = 1 / (amplitude * k**2 + ripple_amplitude * k_ripple**2)
d_ripple_balls = onset_from_balls([(amplitude, k),
                                  (ripple_amplitude, k_ripple)])
assert abs(d_ripple_balls / d_ripple - 1) < 1e-4
equal_ripple = amplitude * (ripple_wavelength / wavelength)**2

# Neglected effect: shadowing of the bare valley in unsaturated growth
phases = np.linspace(1e-3, np.pi, 100001)
horizon = a * np.max((1 - np.cos(phases)) / phases)
open_share = 1 / np.sqrt(1 + horizon**2)
rng = np.random.default_rng(4)
sine2 = rng.random(400000)
azimuth = 2 * np.pi * rng.random(400000)
sideways = np.abs(np.sqrt(sine2) * np.cos(azimuth))
sampled_share = np.mean(np.sqrt(1 - sine2) > horizon * sideways)
assert abs(sampled_share - open_share) < 0.003

# Neglected effects: random arrival, molecular size, capillary energy
growth_per_cycle = 0.1      # nm, rough
temperature = 473.0         # K
density = 3.0               # g/cm3, rough for an amorphous alumina film
molar_mass = 2 * 26.98 + 3 * 16.00  # g/mol
surface_energy = 1.0        # J/m2, rough
molecule_size = 0.3         # nm, rough
unit_volume = molar_mass / (density * const.N_A) * 1e21  # nm3
patch = ripple_wavelength / 2
random_rms = np.sqrt(d_c * unit_volume) / patch
mean_count = d_c * patch**2 / unit_volume
counts = rng.poisson(mean_count, 100000)
assert abs(np.std(counts) * unit_volume / patch**2 / random_rms - 1) < 0.02
curvature = amplitude * k**2
capillary = surface_energy * unit_volume * 1e-27 * curvature * 1e9 / const.e
thermal = const.k * temperature / const.e

print("INPUTS")
print(f"wavelength = {wavelength:.1f} nm")
print(f"amplitude (half depth) = {amplitude:.1f} nm")
print(f"growth per cycle (rough) = {growth_per_cycle:.2f} nm")
print(f"temperature = {temperature:.0f} K")
print("ONSET")
print(f"wavenumber k = {k:.5f} 1/nm")
print(f"largest slope a = {a:.4f} (no unit)")
print(f"valley curvature = {curvature:.5f} 1/nm")
print(f"onset thickness, formula = {d_c:.3f} nm")
print(f"onset thickness, balls = {onset_from_balls([(amplitude, k)]):.3f} nm")
print(f"onset thickness converted = {10 * d_c:.1f} angstrom")
print(f"cycles to onset = {d_c / growth_per_cycle:.0f}")
print(f"largest relative onset error, 3 grooves = {max(onset_errors):.1e}")
print(f"valley radius at 0.8 d_c, balls = {radius_numeric:.3f} nm")
print(f"valley radius at 0.8 d_c, formula = {0.2 * d_c:.3f} nm")
print(f"exponent of profile at onset, balls = {exponent:.4f}")
print("GROWTH TABLE: d/d_c, d (nm), depth (nm), corner slope, angle (deg)")
for ratio in (0.5, 1.0, 1.1, 1.5, 2.0, 5.0, 20.0):
    d = ratio * d_c
    slope = corner_slope(d, amplitude) if ratio > 1 else 0.0
    angle = 180 - 2 * np.degrees(np.arctan(slope))
    print(f"{ratio:5.1f} {d:8.2f} {depth(d):8.3f} {slope:7.4f} {angle:7.1f}")
print(f"thick-film depth law at 20 d_c = {late_law:.3f} nm")
print(f"six thin steps vs one, largest difference = {step_error:.1e} nm")
print("NEGLECTED EFFECTS")
print(f"ripple wavelength = {ripple_wavelength:.1f} nm")
print(f"ripple amplitude = {ripple_amplitude:.2f} nm")
print(f"first corner with ripple = {d_ripple:.2f} nm")
print(f"ripple amplitude that halves onset = {equal_ripple:.3f} nm")
print(f"open share of flux at bare valley = {open_share:.4f}")
print(f"valley lag by onset if unsaturated = {(1-open_share)*d_c:.2f} nm")
print(f"film density (rough) = {density:.1f} g/cm3")
print(f"volume per Al2O3 unit = {unit_volume:.4f} nm3")
print(f"patch width for random arrival = {patch:.1f} nm")
print(f"random-arrival rms thickness = {random_rms:.3f} nm")
print(f"molecular size (rough) = {molecule_size:.1f} nm")
print(f"valley radius reaches it at d = {d_c - molecule_size:.2f} nm")
print(f"surface energy (rough) = {surface_energy:.1f} J/m2")
print(f"capillary energy per Al2O3 unit = {capillary:.4f} eV")
print(f"thermal energy = {thermal:.4f} eV")
print("verified")
```

Output:

```
INPUTS
wavelength = 60.0 nm
amplitude (half depth) = 5.0 nm
growth per cycle (rough) = 0.10 nm
temperature = 473 K
ONSET
wavenumber k = 0.10472 1/nm
largest slope a = 0.5236 (no unit)
valley curvature = 0.05483 1/nm
onset thickness, formula = 18.238 nm
onset thickness, balls = 18.238 nm
onset thickness converted = 182.4 angstrom
cycles to onset = 182
largest relative onset error, 3 grooves = 7.8e-06
valley radius at 0.8 d_c, balls = 3.648 nm
valley radius at 0.8 d_c, formula = 3.648 nm
exponent of profile at onset, balls = 1.3333
GROWTH TABLE: d/d_c, d (nm), depth (nm), corner slope, angle (deg)
  0.5     9.12   10.000  0.0000   180.0
  1.0    18.24   10.000  0.0000   180.0
  1.1    20.06    9.962  0.2856   148.1
  1.5    27.36    9.316  0.5026   126.6
  2.0    36.48    8.162  0.5153   125.5
  5.0    91.19    4.159  0.2802   148.7
 20.0   364.76    1.177  0.0785   171.0
thick-film depth law at 20 d_c = 1.175 nm
six thin steps vs one, largest difference = 9.4e-05 nm
NEGLECTED EFFECTS
ripple wavelength = 10.0 nm
ripple amplitude = 0.10 nm
first corner with ripple = 10.60 nm
ripple amplitude that halves onset = 0.139 nm
open share of flux at bare valley = 0.9350
valley lag by onset if unsaturated = 1.19 nm
film density (rough) = 3.0 g/cm3
volume per Al2O3 unit = 0.0564 nm3
patch width for random arrival = 5.0 nm
random-arrival rms thickness = 0.203 nm
molecular size (rough) = 0.3 nm
valley radius reaches it at d = 17.94 nm
surface energy (rough) = 1.0 J/m2
capillary energy per Al2O3 unit = 0.0193 eV
thermal energy = 0.0408 eV
verified
```
